# Intervalley Phonon Scattering and the Equilibrium Populations of Two Inequivalent Valleys: test program

```python
"""
Result under test: two sets of parabolic valleys that exchange electrons through
thermal intervalley phonons reach the population ratio
    n2/n1 = (g2/g1) * (m2/m1)**1.5 * exp(-offset/kT).
g: number of equivalent valleys; m: density-of-states mass of one valley;
offset: energy of minimum 2 above minimum 1; kT: thermal energy, common to
electrons and phonons. Energies are in eV unless a name says otherwise.
A valley is a tuple (g, mass in electron masses, nonparabolicity in 1/eV).
The InP parameters are rough typical values.
"""
import numpy as np
from scipy import constants as sc
from scipy.integrate import quad
from scipy.optimize import brentq
from scipy.sparse.csgraph import connected_components
from scipy.special import expit, gamma, k1

Q, HBAR, ME = sc.e, sc.hbar, sc.m_e
KB = sc.k / Q

T = 300.0
OFFSET = 0.60
PHONON = 0.030
D_FIELD = 1.0e9            # intervalley coupling, eV/cm
MASS_DENSITY = 4800.0      # kg/m^3
DENSITY = 1.0e16           # electrons per cm^3
ML, MT = 1.6, 0.2          # assumed ellipsoid of one L valley
M_L = (ML * MT**2) ** (1 / 3)
GAMMA_V = (1, 0.08, 0.0)
L_V = (4, M_L, 0.0)
KT = KB * T


def close(a, b, tol):
    return abs(a - b) <= tol * abs(b)


def bose(quantum, temperature):
    return 1 / np.expm1(quantum / (KB * temperature))


def coupling(quantum):
    """pi D^2/(rho omega) in SI units."""
    omega = quantum * Q / HBAR
    return np.pi * (D_FIELD * 100 * Q) ** 2 / (MASS_DENSITY * omega)


def dos(energy, valley):
    """States per joule and m^3, one spin, one valley."""
    _, mass, alpha = valley
    e = max(energy, 0.0)
    return ((2 * mass * ME) ** 1.5 * np.sqrt(e * (1 + alpha * e) * Q)
            * (1 + 2 * alpha * e) / (4 * np.pi**2 * HBAR**3))


def partition(valley, kt):
    """Integral of dos * exp(-e/kt), with e = kt u^2."""
    return quad(lambda u: 2 * u * kt * dos(kt * u * u, valley)
                * np.exp(-u * u), 0, 7, epsabs=0, epsrel=1e-10)[0]


def mean_rates(source, target, rise, electron_t, quantum=PHONON, lattice_t=T):
    """Maxwellian averages by quadrature: (absorption, emission), 1/s."""
    kt = KB * electron_t
    n_ph = bose(quantum, lattice_t)
    out = []
    for sign, factor in ((1, n_ph), (-1, n_ph + 1)):
        low = max(0.0, rise - sign * quantum)

        def integrand(u):
            e = low + kt * u * u
            return (2 * u * kt * np.exp(-u * u) * dos(e, source) / 1e40
                    * dos(e + sign * quantum - rise, target))
        value = quad(integrand, 0, 7, epsabs=0, epsrel=1e-9)[0] * 1e40
        out.append(coupling(quantum) * target[0] * factor * value
                   * np.exp(-low / kt) / partition(source, kt))
    return np.array(out)


def overlap(a, kt):
    """Closed form of the integral of sqrt(e) sqrt(e+a) exp(-e/kt)."""
    return abs(a) * kt / 2 * np.exp(a / (2 * kt)) * k1(abs(a) / (2 * kt))


def closed_rates(target, rise, kt):
    n_ph = bose(PHONON, T)
    scale = (coupling(PHONON) * target[0] * dos(1.0, target)
             / (gamma(1.5) * kt**1.5))
    return scale * np.array([n_ph * overlap(PHONON - rise, kt),
                             (n_ph + 1) * overlap(-PHONON - rise, kt)])


def law(v1, v2, offset, kt):
    return v2[0] / v1[0] * (v2[1] / v1[1]) ** 1.5 * np.exp(-offset / kt)


# Thermal phonon factors from explicit ladder matrices.
size = 80
ladder = np.diag(np.sqrt(np.arange(1, size)), 1)
weights = np.exp(-np.arange(size) * PHONON / KT)
weights /= weights.sum()
squared = (ladder + ladder.T) ** 2
absorb = sum(weights[n] * squared[n - 1, n] for n in range(1, size))
emit = sum(weights[n] * squared[n + 1, n] for n in range(size - 1))
n_phonon = bose(PHONON, T)
assert close(absorb, n_phonon, 1e-9) and close(emit, n_phonon + 1, 1e-9)


def counted_rate(masses, energy, factor):
    """Golden rule by counting k states of a finite box in an energy shell."""
    masses = np.array(masses)
    spacing = np.sqrt(2 * masses.min() * ME * energy * Q) / HBAR / 60
    volume = (2 * np.pi / spacing) ** 3
    reach = np.ceil(62 * np.sqrt(masses / masses.min())).astype(int) + 1
    x, y, z = [np.arange(-r, r + 1) ** 2 / m for r, m in zip(reach, masses)]
    total = x[:, None, None] + y[None, :, None] + z[None, None, :]
    total *= (HBAR * spacing) ** 2 / (2 * ME * Q)
    number = np.count_nonzero(abs(total - energy) < 0.05 * energy)
    omega = PHONON * Q / HBAR
    element = (HBAR * (D_FIELD * 100 * Q) ** 2 * factor
               / (2 * MASS_DENSITY * volume * omega))
    return 2 * np.pi / HBAR * element * number / (0.1 * energy * Q)


# One percent allows for the granularity of the finite box.
for masses, valley, energy in (((0.08,) * 3, GAMMA_V, OFFSET - PHONON),
                               ((ML, MT, MT), L_V, 0.05)):
    formula = coupling(PHONON) * (n_phonon + 1) * dos(energy, valley)
    assert close(counted_rate(masses, energy, n_phonon + 1), formula, 0.01)

# Mean rates, channel balance and independence of the phonon energy.
up = mean_rates(GAMMA_V, L_V, OFFSET, T)
down = mean_rates(L_V, GAMMA_V, -OFFSET, T)
assert np.allclose(up, closed_rates(L_V, OFFSET, KT), rtol=1e-6, atol=0)
assert np.allclose(down, closed_rates(GAMMA_V, -OFFSET, KT), rtol=1e-6, atol=0)
ratio = law(GAMMA_V, L_V, OFFSET, KT)
assert close(up[0] / down[1], ratio, 1e-6)
assert close(up[1] / down[0], ratio, 1e-6)
for quantum in (0.015, 0.045):
    a = mean_rates(GAMMA_V, L_V, OFFSET, T, quantum).sum()
    b = mean_rates(L_V, GAMMA_V, -OFFSET, T, quantum).sum()
    assert close(a / b, ratio, 1e-6)

# Energy-resolved master equation in units of kT; no Maxwellian is assumed.
STEP, TOP, RISE_STEPS, PHONON_STEPS = 0.1, 200, 20, 10
MODEL_1, MODEL_2 = (1, 1.0, 0.0), (4, 2.0, 0.0)


def generator(intravalley_speed):
    labels = ([(0, i) for i in range(TOP)]
              + [(1, i) for i in range(RISE_STEPS, TOP)])
    index = {label: i for i, label in enumerate(labels)}
    strength = [v[0] * v[1] ** 1.5 for v in (MODEL_1, MODEL_2)]
    matrix = np.zeros((len(labels), len(labels)))
    for (valley, level), i in index.items():
        for final, jump, speed in (
                (1 - valley, PHONON_STEPS, strength[1 - valley]),
                (valley, 1, intravalley_speed)):
            n_ph = 1 / np.expm1(jump * STEP)
            for change, factor in ((jump, n_ph), (-jump, n_ph + 1)):
                j = index.get((final, level + change))
                if j is not None:
                    k = level + change - RISE_STEPS * final
                    root = (2 / 3 * STEP**0.5
                            * ((k + 1) ** 1.5 - k**1.5))
                    matrix[j, i] += speed * factor * root
    return matrix - np.diag(matrix.sum(axis=0))


def final_ratio_and_slowest_rate(speed):
    matrix = generator(speed)
    slowest = np.sort(-np.linalg.eigvals(matrix).real)[1]
    matrix[0] = 1.0
    right = np.zeros(len(matrix))
    right[0] = 1.0
    population = np.linalg.solve(matrix, right)
    return population[TOP:].sum() / population[:TOP].sum(), slowest


model_rise, model_phonon = RISE_STEPS * STEP, PHONON_STEPS * STEP
model_law = law(MODEL_1, MODEL_2, model_rise, 1.0)
model_n = 1 / np.expm1(model_phonon)
model_sum = 0.0
for valley, rise in ((MODEL_2, model_rise), (MODEL_1, -model_rise)):
    model_sum += (valley[0] * valley[1] ** 1.5 / gamma(1.5)
                  * (model_n * overlap(model_phonon - rise, 1.0)
                     + (model_n + 1) * overlap(-model_phonon - rise, 1.0)))
fast_ratio, fast_rate = final_ratio_and_slowest_rate(1e5)
slow_ratio, slow_rate = final_ratio_and_slowest_rate(1e-2)
assert close(fast_ratio, model_law, 1e-5)
assert close(slow_ratio, model_law, 1e-5)
assert close(fast_rate, model_sum, 0.01)   # finite intravalley speed and energy step
assert slow_rate < 0.5 * model_sum
pieces = connected_components(generator(0.0) > 0, directed=False)[0]
assert pieces > 1
assert connected_components(generator(1.0) > 0, directed=False)[0] == 1

# Hot electrons with phonons left at the lattice temperature.
HOT_T = 1000.0
kt_hot = KB * HOT_T
hot_up = mean_rates(GAMMA_V, L_V, OFFSET, HOT_T).sum()
hot_down = mean_rates(L_V, GAMMA_V, -OFFSET, HOT_T).sum()
hot_ratio = hot_up / hot_down
hot_law = law(GAMMA_V, L_V, OFFSET, kt_hot)
x = PHONON / kt_hot
A, B = overlap(OFFSET - PHONON, kt_hot), overlap(OFFSET + PHONON, kt_hot)
hot_factor = ((n_phonon * np.exp(x) * A + (n_phonon + 1) * np.exp(-x) * B)
              / ((n_phonon + 1) * A + n_phonon * B))
assert close(hot_ratio / hot_law, hot_factor, 1e-6)

# Nonparabolic bands change the ratio only through the partition integrals.
ALPHA_G, ALPHA_L = 0.8, 0.4
gamma_np, l_np = (1, 0.08, ALPHA_G), (4, M_L, ALPHA_L)
np_up = mean_rates(gamma_np, L_V, OFFSET, T).sum()
np_down = mean_rates(L_V, gamma_np, -OFFSET, T).sum()
np_factor = partition(GAMMA_V, KT) / partition(gamma_np, KT)
assert close(np_up / np_down, ratio * np_factor, 1e-6)
l_factor = partition(l_np, KT) / partition(L_V, KT)

# Degeneracy of the lower valley at a common Fermi level.
nc = 2 * (0.08 * ME * KT * Q / (2 * np.pi * HBAR**2)) ** 1.5 * 1e-6
assert close(2 * partition(GAMMA_V, KT) * Q * 1e-6, nc, 1e-6)


def fermi_integral(eta):
    return 4 / np.sqrt(np.pi) * quad(
        lambda u: u * u * expit(eta - u * u), 0, 8, epsabs=0, epsrel=1e-10)[0]


def degeneracy_factor(density):
    eta = brentq(lambda t: fermi_integral(t) - density / nc, -15, 10)
    return np.exp(eta) / fermi_integral(eta)


HIGH_DENSITY = 1.0e18
low_deg, high_deg = map(degeneracy_factor, (DENSITY, HIGH_DENSITY))
assert close(low_deg, 1 + DENSITY / (np.sqrt(8) * nc), 1e-4)

# Sizes of the other neglected effects.
OFFSET_ERROR = 0.05
X_V, X_OFFSET = (3, 0.5, 0.0), 0.85
x_to_l = law(L_V, X_V, X_OFFSET - OFFSET, KT)
conductivity_mass = 3 / (1 / ML + 2 / MT)
wrong_mass = (conductivity_mass / M_L) ** 1.5
wavelength = np.sqrt(2 * np.pi * HBAR**2 / (0.08 * ME * KT * Q)) * 1e9
WARM_T = 400.0
warm_ratio = law(GAMMA_V, L_V, OFFSET, KB * WARM_T)


def show(label, value, unit=""):
    print(f"{label}: {value:.4g} {unit}".rstrip())


show("Temperature", T, "K")
show("Thermal energy kT", KT, "eV")
show("Gamma-L offset", OFFSET, "eV")
show("Intervalley phonon energy", PHONON, "eV")
show("Coupling D", D_FIELD, "eV/cm")
show("Mass density", MASS_DENSITY / 1000, "g/cm^3")
show("Gamma mass", GAMMA_V[1], "m_e")
show("L longitudinal mass", ML, "m_e")
show("L transverse mass", MT, "m_e")
show("L density-of-states mass", M_L, "m_e")
show("Phonon number N", n_phonon)
show("Gamma to L, absorption", up[0], "1/s")
show("Gamma to L, emission", up[1], "1/s")
show("Gamma to L, total", up.sum(), "1/s")
show("L to Gamma, absorption", down[0], "1/s")
show("L to Gamma, emission", down[1], "1/s")
show("L to Gamma, total", down.sum(), "1/s")
show("Relaxation time if each valley stays Maxwellian", 1e12 / (up.sum() + down.sum()), "ps")
show("Valley-number factor", L_V[0] / GAMMA_V[0])
show("Mass factor", (M_L / GAMMA_V[1]) ** 1.5)
show("Boltzmann factor", np.exp(-OFFSET / KT))
show("Ratio n_L/n_Gamma, formula", ratio)
show("Ratio n_L/n_Gamma, averaged rates", up.sum() / down.sum())
show("Electron density", DENSITY, "cm^-3")
show("L-valley density", DENSITY * ratio / (1 + ratio), "cm^-3")
show("Master model: offset", model_rise, "kT")
show("Master model: phonon energy", model_phonon, "kT")
show("Master model: g2/g1", MODEL_2[0] / MODEL_1[0])
show("Master model: m2/m1", MODEL_2[1] / MODEL_1[1])
show("Master model: ratio by formula", model_law)
show("Master ratio, fast intravalley", fast_ratio)
show("Master ratio, slow intravalley", slow_ratio)
show("Sum of mean rates, model units", model_sum)
show("Slowest rate, fast intravalley, model units", fast_rate)
show("Slowest rate, slow intravalley, model units", slow_rate)
show("Disconnected sets without intravalley process", pieces)
show("Hot-electron temperature", HOT_T, "K")
show("Hot ratio from rates", hot_ratio)
show("Hot ratio / Boltzmann ratio at that temperature", hot_factor)
show("Illustrative offset shift", OFFSET_ERROR, "eV")
show("Ratio changes by factor", np.exp(OFFSET_ERROR / KT))
show("Gamma nonparabolicity", ALPHA_G, "1/eV")
show("Ratio factor, nonparabolic Gamma", np_factor)
show("L-to-Gamma rate factor, nonparabolic Gamma", np_down / down.sum())
show("L nonparabolicity", ALPHA_L, "1/eV")
show("Ratio factor, nonparabolic L", l_factor)
show("Gamma effective density of states", nc, "cm^-3")
show("Degeneracy factor at the example density", low_deg)
show("Higher density", HIGH_DENSITY, "cm^-3")
show("Degeneracy factor at higher density", high_deg)
show("X offset above Gamma", X_OFFSET, "eV")
show("X mass (3 valleys)", X_V[1], "m_e")
show("Ratio n_X/n_L", x_to_l)
show("L conductivity mass", conductivity_mass, "m_e")
show("Ratio factor if that mass is misused", wrong_mass)
show("L broadening from transfer to nonparabolic Gamma alone", HBAR * np_down / Q * 1000, "meV")
show("Gamma thermal wavelength", wavelength, "nm")
show(f"Ratio n_L/n_Gamma at {WARM_T:.0f} K", warm_ratio)
print("verified")
```

It prints:

```
Temperature: 300 K
Thermal energy kT: 0.02585 eV
Gamma-L offset: 0.6 eV
Intervalley phonon energy: 0.03 eV
Coupling D: 1e+09 eV/cm
Mass density: 4.8 g/cm^3
Gamma mass: 0.08 m_e
L longitudinal mass: 1.6 m_e
L transverse mass: 0.2 m_e
L density-of-states mass: 0.4 m_e
Phonon number N: 0.4563
Gamma to L, absorption: 7500 1/s
Gamma to L, emission: 2463 1/s
Gamma to L, total: 9963 1/s
L to Gamma, absorption: 6.615e+11 1/s
L to Gamma, emission: 2.014e+12 1/s
L to Gamma, total: 2.676e+12 1/s
Relaxation time if each valley stays Maxwellian: 0.3737 ps
Valley-number factor: 4
Mass factor: 11.18
Boltzmann factor: 8.326e-11
Ratio n_L/n_Gamma, formula: 3.724e-09
Ratio n_L/n_Gamma, averaged rates: 3.724e-09
Electron density: 1e+16 cm^-3
L-valley density: 3.724e+07 cm^-3
Master model: offset: 2 kT
Master model: phonon energy: 1 kT
Master model: g2/g1: 4
Master model: m2/m1: 2
Master model: ratio by formula: 1.531
Master ratio, fast intravalley: 1.531
Master ratio, slow intravalley: 1.531
Sum of mean rates, model units: 9.269
Slowest rate, fast intravalley, model units: 9.246
Slowest rate, slow intravalley, model units: 0.002127
Disconnected sets without intravalley process: 30
Hot-electron temperature: 1000 K
Hot ratio from rates: 0.03764
Hot ratio / Boltzmann ratio at that temperature: 0.8893
Illustrative offset shift: 0.05 eV
Ratio changes by factor: 6.918
Gamma nonparabolicity: 0.8 1/eV
Ratio factor, nonparabolic Gamma: 0.9268
L-to-Gamma rate factor, nonparabolic Gamma: 2.449
L nonparabolicity: 0.4 1/eV
Ratio factor, nonparabolic L: 1.039
Gamma effective density of states: 5.678e+17 cm^-3
Degeneracy factor at the example density: 1.006
Higher density: 1e+18 cm^-3
Degeneracy factor at higher density: 1.837
X offset above Gamma: 0.85 eV
X mass (3 valleys): 0.5 m_e
Ratio n_X/n_L: 6.616e-05
L conductivity mass: 0.2824 m_e
Ratio factor if that mass is misused: 0.5931
L broadening from transfer to nonparabolic Gamma alone: 4.313 meV
Gamma thermal wavelength: 15.22 nm
Ratio n_L/n_Gamma at 400 K: 1.233e-06
verified
```
